# Marker split of an enstatite layer grown between forsterite and quartz: a program that tests the result

```python
"""
Enstatite (En, MgSiO3) growing between forsterite (Fo, Mg2SiO4) and quartz (Qz, SiO2).
Result under test: the En amounts on the Fo and Qz sides of an inert marker obey
    R = n_F/n_Q = 1 - 2 Q_Si/Q_Mg,
so Mg-Si counterdiffusion (Q_O = 0) gives 2 and Mg-O transport (Q_Si = 0) gives 1.
Q_i: ions of kind i crossing the marker from Fo to Qz, per area.
Also tested: R and the parabolic constant k from ion transport coefficients, and
the independence of mechanism of a split referred to the far end of a crystal.
lam = (D_Mg, D_Si, 3 D_O): diffusivity times ions per MgSiO3 unit, nm^2/s.
A: affinity of Fo + Qz -> 2 En, eV. X: En thickness, nm. V: volume per unit, nm^3.
"""
import numpy as np
import sympy as sp
from scipy.constants import physical_constants, e as e_charge
from scipy.integrate import solve_ivp

# ---------- inputs ----------
T = 1273.0
kT = physical_constants["Boltzmann constant in eV/K"][0] * T
A = 0.10
V_FO, V_EN, V_QZ = 0.073, 0.052, 0.038
HOURS = 100.0
t_end = HOURS * 3600.0
CM2_TO_NM2 = 1e14
FO = np.array([2.0, 1.0, 4.0])      # atoms of Mg, Si, O per unit
EN = np.array([1.0, 1.0, 3.0])
QZ = np.array([0.0, 1.0, 2.0])
CHARGE = np.array([2.0, 4.0, -2.0])


# ---------- derived formulas ----------
def split_formula(lam):
    mg, si, ox = lam
    return 1 + 2 * si * (3 * mg + ox) / (mg * (6 * si + ox))


def mean_lambda(lam):
    mg, si, ox = lam
    return (9 * mg * si + ox * (mg + si)) / (mg + 4 * si + ox)


def rate_constant(lam):
    return 2 * A / kT * mean_lambda(lam)


# ---------- independent road: explicit field and atom accounting ----------
def ion_fluxes(lam, g, oxide_part=0.3):
    """Solve for three fluxes and the field; g is the gradient of mu_MgO.
    oxide_part sets the arbitrary share of g given to the oxide ion."""
    L = np.asarray(lam) / (V_EN * kT)
    mu_ox = oxide_part * g
    mu = np.array([g - mu_ox, -g - 2 * mu_ox, mu_ox])
    M = np.zeros((4, 4))
    M[:3, :3] = np.eye(3)
    M[:3, 3] = L * CHARGE
    M[3, :3] = CHARGE
    return np.linalg.solve(M, np.append(-L * mu, 0.0))[:3]


def interface_rates(J):
    """Rates of Fo loss, En gain (Fo side), En gain (Qz side), Qz loss."""
    left = np.column_stack([FO, -EN])
    right = np.column_stack([EN, -QZ])
    fo_loss, en_left = np.linalg.lstsq(left, J, rcond=None)[0]
    en_right, qz_loss = np.linalg.lstsq(right, J, rcond=None)[0]
    scale = np.max(np.abs(J))
    assert np.allclose(left @ [fo_loss, en_left], J, atol=1e-10 * scale)
    assert np.allclose(right @ [en_right, qz_loss], J, atol=1e-10 * scale)
    return np.array([fo_loss, en_left, en_right, qz_loss])


def grow(lam, x_start=1.0, ell=0.0):
    """Integrate growth; ell is interface resistance as an equivalent thickness."""
    def rhs(t, y):
        x = x_start + V_EN * (y[1] + y[2])
        return interface_rates(ion_fluxes(lam, -A / (x + ell)))
    sol = solve_ivp(rhs, (0, t_end), np.zeros(4), rtol=1e-8, atol=1e-8)
    assert sol.success
    return sol.y[:, -1]


# ---------- test: symbolic atom balances on both sides of the marker ----------
a, b, nF, nQ, qMg, qSi, qO = sp.symbols("a b nF nQ qMg qSi qO")
balances = [2*a - nF - qMg, a - nF - qSi, 4*a - 3*nF - qO,
            nQ - qMg, nQ - b - qSi, 3*nQ - 2*b - qO]
sol = sp.solve(balances, [a, b, nF, nQ, qO], dict=True)[0]
assert sp.simplify(sol[nF] / sol[nQ] - (1 - 2 * qSi / qMg)) == 0
assert sp.simplify(sol[qO] - qMg - 2 * qSi) == 0
assert sp.simplify(sol[a] - sol[b]) == 0
counter = sp.solve(balances + [qO], [a, b, nF, nQ, qSi, qO], dict=True)[0]
coupled = sp.solve(balances + [qSi], [a, b, nF, nQ, qSi, qO], dict=True)[0]
R_counter = sp.simplify(counter[nF] / counter[nQ])
R_coupled = sp.simplify(coupled[nF] / coupled[nQ])
assert R_counter == 2 and R_coupled == 1
# Mg alone cannot cross: the balances then admit no growth
assert sp.solve(balances + [qSi, qO], [a, b, nF, nQ, qMg, qSi, qO],
                dict=True)[0][nF] == 0

# ---------- test: transport formulas over widely spread coefficients ----------
rng = np.random.default_rng(4)
for _ in range(100):
    lam = 10 ** rng.uniform(-2, 2, 3)
    J = ion_fluxes(lam, -1.0, rng.uniform(-1, 1))
    r = interface_rates(J)
    assert np.isclose(r[1] / r[2], split_formula(lam), rtol=1e-7)
    growth = V_EN * (r[1] + r[2])
    assert np.isclose(growth, 2 * mean_lambda(lam) / kT, rtol=1e-7)
    for blocked, expected in ((2, 2.0), (1, 1.0)):
        lim = lam.copy()
        lim[blocked] = 0.0
        r = interface_rates(ion_fluxes(lim, -1.0))
        assert np.isclose(r[1] / r[2], expected, rtol=1e-7)
slow_mg = np.array([0.01, 1.0, 3.0])
r = interface_rates(ion_fluxes(slow_mg, -1.0))
R_slow_mg = r[1] / r[2]
assert R_slow_mg > 2

# ---------- worked example ----------
cases = {"slow O": (1e-14, 1e-16, 1e-18),
         "slow Si": (1e-14, 1e-18, 1e-16),
         "equal Si,O": (1e-14, 1e-16, 1e-16)}
far_fo = V_FO / (2 * V_EN - V_FO)
far_qz = (2 * V_EN - V_QZ) / V_QZ
print(f"Atom balance, Mg-Si counterdiffusion: split = {R_counter} to 1")
print(f"Atom balance, coupled Mg-O transport: split = {R_coupled} to 1")
print(f"Temperature = {T:.0f} K, kT = {kT:.4f} eV")
print(f"Affinity A = {A:.2f} eV, A/kT = {A/kT:.3f}")
print(f"Volumes Fo, En, Qz = {V_FO:.3f}, {V_EN:.3f}, {V_QZ:.3f} nm^3")
print(f"Time = {HOURS:.0f} h = {t_end:.2e} s")
results = {}
for name, D in cases.items():
    lam = np.array([D[0], D[1], 3 * D[2]]) * CM2_TO_NM2
    k = rate_constant(lam)
    X = np.sqrt(2 * k * t_end)
    R = split_formula(lam)
    J = ion_fluxes(lam, -A / X)
    y = grow(lam)
    X_num = 1.0 + V_EN * (y[1] + y[2])
    assert np.isclose(X_num**2 - 1.0, 2 * k * t_end, rtol=1e-5)
    assert np.isclose(y[1] / y[2], R, rtol=1e-6)
    # planes fixed to far crystal ends, from the integrated amounts
    made = V_EN * (y[1] + y[2])
    fo_gone, qz_gone = y[0] * V_FO, y[3] * V_QZ
    assert np.isclose(fo_gone / (made - fo_gone), far_fo, rtol=1e-6)
    assert np.isclose((made - qz_gone) / qz_gone, far_qz, rtol=1e-6)
    results[name] = (lam, k, X, R)
    print(f"[{name}] D_Mg, D_Si, D_O = {D[0]:.0e}, {D[1]:.0e}, {D[2]:.0e} cm^2/s")
    print(f"[{name}] lambda Mg, Si, O = {lam[0]:.4g}, {lam[1]:.4g}, {lam[2]:.4g} nm^2/s")
    print(f"[{name}] Lambda = {mean_lambda(lam):.5f}, k = {k:.5f} nm^2/s")
    print(f"[{name}] flux ratio J_Si/J_Mg = {J[1]/J[0]:.4f}, J_O/J_Mg = {J[2]/J[0]:.4f}")
    print(f"[{name}] thickness X = {X:.1f} nm = {X/1000:.3f} um")
    print(f"[{name}] Fo side = {X*R/(1+R):.1f} nm, Qz side = {X/(1+R):.1f} nm")
    print(f"[{name}] marker split R = {R:.4f}")
print(f"Split from far Fo end, all cases = {far_fo:.3f}")
print(f"Split from far Qz end, all cases = {far_qz:.3f}")
print(f"Slow-Mg test, lambda Mg, Si, O = {slow_mg[0]:.2f}, {slow_mg[1]:.2f}, "
      f"{slow_mg[2]:.2f} nm^2/s: R = {R_slow_mg:.1f}")

# ---------- neglected effects, sized for the example ----------
activity = np.exp(A / kT)
print(f"MgO activity ratio across layer = {activity:.3f}")
for name, (lam, k, X, R) in results.items():
    more = split_formula(lam * np.array([1, 1, activity]))
    less = split_formula(lam / np.array([1, 1, activity]))
    assert more < R < less
    print(f"[{name}] R if D_O/D_Si follows MgO activity: {more:.3f} to {less:.3f}")
ell = 10.0
lam, k, X, R = results["slow O"]
y = grow(lam, ell=ell)
X_num = 1.0 + V_EN * (y[1] + y[2])
assert np.isclose((X_num + ell)**2 - (1.0 + ell)**2, 2 * k * t_end, rtol=1e-5)
assert np.isclose(y[1] / y[2], R, rtol=1e-6)
X_res = -ell + np.sqrt(ell**2 + 2 * k * t_end)
print(f"[slow O] X with interface resistance of {ell:.0f} nm layer = {X_res:.1f} nm")
dV = 2 * V_EN - V_FO - V_QZ
pressure_gpa = 0.1
dA = -pressure_gpa * 1e9 * dV * 1e-27 / e_charge
print(f"Reaction volume = {dV:.4f} nm^3 = {100*dV/(V_FO+V_QZ):.1f} % of reactants")
print(f"Affinity change for +{pressure_gpa:.1f} GPa = {dA:.4f} eV = {100*dA/A:.1f} % of A")
jump = 0.3
thinnest = min(v[2] for v in results.values())
bias = A * jump / (thinnest * kT)
print(f"MgO potential drop per {jump:.1f} nm jump, thinnest layer = {bias:.1e} kT")
assert bias < 0.01
print("ALL CHECKS PASSED")
```

Output:

```
Atom balance, Mg-Si counterdiffusion: split = 2 to 1
Atom balance, coupled Mg-O transport: split = 1 to 1
Temperature = 1273 K, kT = 0.1097 eV
Affinity A = 0.10 eV, A/kT = 0.912
Volumes Fo, En, Qz = 0.073, 0.052, 0.038 nm^3
Time = 100 h = 3.60e+05 s
[slow O] D_Mg, D_Si, D_O = 1e-14, 1e-16, 1e-18 cm^2/s
[slow O] lambda Mg, Si, O = 1, 0.01, 0.0003 nm^2/s
[slow O] Lambda = 0.08680, k = 0.15826 nm^2/s
[slow O] flux ratio J_Si/J_Mg = -0.4976, J_O/J_Mg = 0.0049
[slow O] thickness X = 337.6 nm = 0.338 um
[slow O] Fo side = 224.9 nm, Qz side = 112.7 nm
[slow O] marker split R = 1.9951
[slow Si] D_Mg, D_Si, D_O = 1e-14, 1e-18, 1e-16 cm^2/s
[slow Si] lambda Mg, Si, O = 1, 0.0001, 0.03 nm^2/s
[slow Si] Lambda = 0.02999, k = 0.05468 nm^2/s
[slow Si] flux ratio J_Si/J_Mg = -0.0099, J_O/J_Mg = 0.9802
[slow Si] thickness X = 198.4 nm = 0.198 um
[slow Si] Fo side = 100.2 nm, Qz side = 98.2 nm
[slow Si] marker split R = 1.0198
[equal Si,O] D_Mg, D_Si, D_O = 1e-14, 1e-16, 1e-16 cm^2/s
[equal Si,O] lambda Mg, Si, O = 1, 0.01, 0.03 nm^2/s
[equal Si,O] Lambda = 0.11243, k = 0.20498 nm^2/s
[equal Si,O] flux ratio J_Si/J_Mg = -0.3367, J_O/J_Mg = 0.3267
[equal Si,O] thickness X = 384.2 nm = 0.384 um
[equal Si,O] Fo side = 240.5 nm, Qz side = 143.7 nm
[equal Si,O] marker split R = 1.6733
Split from far Fo end, all cases = 2.355
Split from far Qz end, all cases = 1.737
Slow-Mg test, lambda Mg, Si, O = 0.01, 1.00, 3.00 nm^2/s: R = 68.3
MgO activity ratio across layer = 2.488
[slow O] R if D_O/D_Si follows MgO activity: 1.988 to 1.998
[slow Si] R if D_O/D_Si follows MgO activity: 1.008 to 1.048
[equal Si,O] R if D_O/D_Si follows MgO activity: 1.457 to 1.836
[slow O] X with interface resistance of 10 nm layer = 327.7 nm
Reaction volume = -0.0070 nm^3 = -6.3 % of reactants
Affinity change for +0.1 GPa = 0.0044 eV = 4.4 % of A
MgO potential drop per 0.3 nm jump, thinnest layer = 1.4e-03 kT
ALL CHECKS PASSED
```
